# Wide-band current after a bias step: ringing at the Fermi edges: a numerical check

```python
"""Sudden bias step on one non-interacting level between two wide-band leads.

Result under test: electron rate from lead a into the level (times e = current)
  I_a = -(e G_a/hbar) [ N(t) + integral de/pi f(e) Im A_a(e,t) ],
  N   = sum_b G_b integral de/2pi f(e) |A_b(e,t)|^2,
and its exact zero-temperature splitting into a steady part, a part decaying as
exp(-G t/hbar), and ringing at the level-to-Fermi-edge energies W_b with
envelope exp(-G t/2hbar) times a smooth factor that falls as 1/t at late times.
G_a: lead widths, G: their sum, f: Fermi function with mu = 0,
A_a: amplitude on the level fed by lead a, W_b = mu + shift_b - new level.
Energies in meV, times in ps. Rates are kept in meV (divide by hbar).
"""
import numpy as np
from scipy import constants as const
from scipy.special import expit

HBAR = const.hbar / const.e * 1e15            # meV ps
KB = const.k / const.e * 1e3                  # meV / K
NA_PER_MEV = const.e**2 / const.hbar * 1e6    # nA for a rate of 1 meV/hbar

width = np.array([0.1, 0.1])                  # leads L, R
total = width.sum()
g = total / 2
level_old, level_shift = 0.5, 1.5
level_new = level_old + level_shift
lead_shift = np.array([3.0, 0.0])
eta = lead_shift - level_shift
edge = lead_shift - level_new                 # signed edge energies
CUT = 200.0                                   # transient integrated to -CUT


def gauss_panels(breaks):
    x, w = np.polynomial.legendre.leggauss(16)
    mid = (breaks[1:] + breaks[:-1]) / 2
    half = (breaks[1:] - breaks[:-1]) / 2
    return ((mid[:, None] + half[:, None] * x).ravel(),
            (half[:, None] * w).ravel())


def occupied_grid(kT):
    far = -np.geomspace(1e7, CUT, 80)
    if kT == 0:
        breaks = np.concatenate([far, np.linspace(-CUT, 0, 1001)[1:]])
        return gauss_panels(breaks)
    span = 40 * kT
    breaks = np.concatenate([far, np.linspace(-CUT, -span, 1001)[1:],
                             np.linspace(-span, span, 41)[1:]])
    e, w = gauss_panels(breaks)
    return e, w * expit(-e / kT)


def closed_amplitude(e, lead, t):
    x = e + lead_shift[lead] - level_new
    final = 1 / (x + 1j * g)
    start = 1 / (e - level_old + 1j * g)
    return final + (start - final) * np.exp((1j * x - g) * t / HBAR)


def direct_rates(times, kT):
    """Occupation and both rates by energy quadrature of the definition."""
    e, wf = occupied_grid(kT)
    inside = e > -CUT
    occupation = np.zeros(len(times))
    imag_part = np.zeros((2, len(times)))
    for a in range(2):
        x = e + lead_shift[a] - level_new
        final = 1 / (x + 1j * g)
        jump = (1 / (e - level_old + 1j * g) - final)[inside]
        xin = x[inside]
        for i, t in enumerate(times):
            amp = final.copy()
            amp[inside] += jump * np.exp((1j * xin - g) * t / HBAR)
            occupation[i] += width[a] / (2*np.pi) * np.sum(
                wf * (amp.real**2 + amp.imag**2))
            imag_part[a, i] = np.sum(wf * amp.imag) / np.pi
    return occupation, -width[:, None] * (occupation + imag_part)


# --- amplitude: closed form against the time integral that defines it
for lead in range(2):
    for e in (-4.0, -1.1, -0.2, 0.6):
        for t in (0.7, 5.0):
            s, w = gauss_panels(np.concatenate(
                [np.linspace(-200, 0, 801), np.linspace(0, t, 21)[1:]]))
            before = level_old - 1j * g - e
            after = level_new - 1j * g - e - lead_shift[lead]
            action = (after * (t - np.maximum(s, 0))
                      + before * np.maximum(-s, 0))
            integral = np.sum(w * -1j / HBAR * np.exp(-1j * action / HBAR))
            assert abs(integral - closed_amplitude(e, lead, t)) < 1e-7

# --- direct currents at zero temperature and at a test temperature
times = np.arange(0, 601) * 0.1
LATE = 300.0
kT_test = 0.02
occ_all, rate_all = direct_rates(np.append(times, LATE), 0.0)
occ, rate = occ_all[:-1], rate_all[:, :-1]
occ_warm, rate_warm_all = direct_rates(np.append(times, LATE), kT_test)
rate_warm = rate_warm_all[:, :-1]
assert np.max(np.abs(rate[:, 0])) < 1e-5      # equilibrium before the step

# --- charge conservation by finite differences
for t in (1.0, 3.3, 9.0):
    h = 0.01
    n3, r3 = direct_rates(np.array([t - h, t, t + h]), 0.0)
    assert abs(HBAR * (n3[2] - n3[0]) / (2*h) - r3[:, 1].sum()) < 1e-4

# --- steady state against the integrated Landauer transmission
x, w = gauss_panels(np.linspace(0.0, lead_shift[0], 61))
landauer = np.sum(w * width.prod() / ((x - level_new)**2 + g**2)) / (2*np.pi)
assert abs(rate_all[0, -1] - landauer) < 1e-6
assert abs(rate_all[1, -1] + landauer) < 1e-6


# --- exact splitting against direct quadrature
def jump_amplitude(x, lead):
    return eta[lead] / ((x + 1j * g) * (x - eta[lead] + 1j * g))


y, wy = gauss_panels(np.concatenate([[0.0], np.geomspace(1e-3, 1e6, 120)]))


def ringing_factor(a, b, t):
    z = edge[b] + 1j * y
    own = 1.0 if a == b else 0.0
    kernel = jump_amplitude(z, b) * (own + 1j * width[b] / (z - 1j * g))
    return width[a] / np.pi * np.sum(wy * np.exp(-y * t / HBAR) * kernel)


def leading_factor(a, b, t):
    own = 1.0 if a == b else 0.0
    return (HBAR / t * width[a] / np.pi * jump_amplitude(edge[b], b)
            * (own + 1j * width[b] / (edge[b] - 1j * g)))


e0, w0 = occupied_grid(0.0)
bracket = 0.0
for b in range(2):
    norm = np.sum(w0 * np.abs(jump_amplitude(e0 + edge[b], b))**2)
    pole = 4*np.pi / total * eta[b]**2 / (eta[b]**2 + total**2)
    bracket += width[b] / (2*np.pi) * (norm - (pole if edge[b] > 0 else 0))
smooth_coeff = -width * bracket
steady = np.array([landauer, -landauer])
worst_split = 0.0
for i in range(5, 601, 7):
    t = times[i]
    for a in range(2):
        ring = sum((np.exp(1j * edge[b] * t / HBAR)
                    * ringing_factor(a, b, t)).real for b in range(2))
        model = (steady[a] + smooth_coeff[a] * np.exp(-total * t / HBAR)
                 + np.exp(-g * t / HBAR) * ring)
        worst_split = max(worst_split, abs(model - rate[a, i]))
assert worst_split < 1e-5
for a in range(2):
    ratio = leading_factor(a, a, 20.0) / ringing_factor(a, a, 20.0)
    assert abs(ratio - 1) < 0.12              # next order is hbar/(energy*t)

# --- ringing energies read from the spectrum of the direct currents,
#     with their decay divided out
transient = rate - rate_all[:, -1:]
part = slice(60, 601)
tp = times[part]
scan = np.linspace(0.4, 3.0, 1301)
fourier = np.exp(-1j * np.outer(scan, tp) / HBAR)
peaks = np.zeros((2, 2))
for a in range(2):
    lifted = transient[a, part] * tp * np.exp(g * tp / HBAR)
    spectrum = np.abs(fourier @ (np.hanning(len(tp)) * lifted))
    for b in range(2):
        near = np.abs(scan - abs(edge[b])) < 0.2
        peaks[a, b] = scan[near][np.argmax(spectrum[near])]
        assert abs(peaks[a, b] - abs(edge[b])) < 0.03
    strongest = scan[np.argmax(spectrum)]
    assert abs(strongest - abs(edge[a])) < 0.03   # own edge dominates


# --- damping read from two time windows of the direct left current
def tone(signal, first, last, energy):
    cut = slice(first, last)
    return abs(np.sum(np.hanning(last - first) * signal[cut]
                      * np.exp(-1j * energy * times[cut] / HBAR)))


def measured_damping(signal):
    early = tone(signal, 150, 350, edge[0])
    late = tone(signal, 350, 550, edge[0])
    return np.log(early / late) / (times[350] - times[150])


damping_cold = measured_damping(transient[0] * times)
assert abs(damping_cold / (g / HBAR) - 1) < 0.03
transient_warm = rate_warm[0] - rate_warm_all[0, -1]
damping_warm = measured_damping(transient_warm)
damping_warm_theory = (g + np.pi * kT_test) / HBAR
assert abs(damping_warm / damping_warm_theory - 1) < 0.04
arg = np.pi * kT_test * times / HBAR
restore = np.ones_like(arg)
restore[1:] = np.sinh(arg[1:]) / arg[1:]
thermal_ratio = (tone(transient_warm * restore, 150, 350, edge[0])
                 / tone(transient[0], 150, 350, edge[0]))
assert abs(thermal_ratio - 1) < 0.08          # corrections of order kT/energy


# --- unitary evolution of finite leads, no wide-band step used;
#     compared at sampled times that leave out the earliest ones
def finite_lead_rate(half_band, t):
    spacing = 0.05
    count = int(round(2 * half_band / spacing))
    band = -half_band + spacing * (np.arange(count) + 0.5)
    left, right = slice(1, count + 1), slice(count + 1, 2*count + 1)
    hop = np.sqrt(width * spacing / (2*np.pi))
    before = np.diag(np.concatenate([[level_old], band, band]))
    after = np.diag(np.concatenate(
        [[level_new], band + lead_shift[0], band + lead_shift[1]]))
    for ham in (before, after):
        ham[0, left] = ham[left, 0] = hop[0]
        ham[0, right] = ham[right, 0] = hop[1]
    e_b, v_b = np.linalg.eigh(before)
    rho = (v_b * expit(-e_b / kT_test)) @ v_b.T
    e_a, v_a = np.linalg.eigh(after)
    rho = v_a.T @ rho @ v_a
    phase = np.exp(-1j * np.outer(t, e_a) / HBAR)
    on_level = phase * v_a[0]
    on_lead = phase * (hop[0] * v_a[left].sum(axis=0))
    return 2 * np.sum((on_level.conj() @ rho) * on_lead, axis=1).imag


pick = np.arange(8, 250, 3)
band_depths = (10.0, 20.0)
band_error = [np.max(np.abs(finite_lead_rate(d, times[pick])
                            - rate_warm[0, pick])) for d in band_depths]
assert band_error[1] < 0.02 * width[0]
assert band_error[1] < 0.75 * band_error[0]   # vanishes as the band widens


# --- linear ramp instead of a step: edge amplitude relative to a sudden
#     step placed at the middle of the ramp, for the one lead orbital at the
#     Fermi edge; the ringing in the current nears this ratio at late times
def ramp_factor(lead, rise):
    steps = 4000
    dt = rise / steps
    start = 1 / (-level_old + 1j * g)
    amp = start
    for j in range(steps):
        x = -level_old + eta[lead] * (j + 0.5) / steps
        rest = 1 / (x + 1j * g)
        amp = rest + (amp - rest) * np.exp((1j * x - g) * dt / HBAR)
    final = 1 / (edge[lead] + 1j * g)
    return abs(amp - final) / (abs(start - final)
                               * np.exp(-g * rise / 2 / HBAR))


assert all(abs(ramp_factor(a, 1e-3) - 1) < 1e-3 for a in range(2))
ramps = {r: [ramp_factor(a, r) for a in range(2)] for r in (1.0, 10.0)}
assert ramps[10.0][0] > ramps[10.0][1]        # L edge sweeps through the level

# --- rough device numbers used only to size neglected effects
temperature, charging, orbital_gap = 0.05, 1.0, 1.0
extra = np.pi * KB * temperature
arg10 = extra * 10.0 / HBAR
top = np.argmax(rate[0])

print(f"widths G_L, G_R: {width[0]:.2f}, {width[1]:.2f} meV")
print(f"level before, after step: {level_old:.2f}, {level_new:.2f} meV")
print(f"lead shifts L, R: {lead_shift[0]:.2f}, {lead_shift[1]:.2f} meV")
print(f"level shift: {level_shift:.2f} meV")
print(f"signed edge energies L, R: {edge[0]:.2f}, {edge[1]:.2f} meV")
for name, a in (("L", 0), ("R", 1)):
    print(f"ringing period, edge {name}: "
          f"{2*np.pi*HBAR/abs(edge[a]):.3f} ps")
    print(f"ringing frequency, edge {name}: "
          f"{abs(edge[a])/(2*np.pi*HBAR):.4f} THz")
    print(f"spectral peaks in I_{name} near edges L, R: "
          f"{peaks[a, 0]:.3f}, {peaks[a, 1]:.3f} meV")
print(f"envelope time 2 hbar/G: {HBAR/g:.3f} ps")
print(f"damping G/2hbar, formula: {g/HBAR:.4f} 1/ps")
print(f"damping measured at T=0 after removing 1/t: {damping_cold:.4f} 1/ps")
print(f"test temperature: {kT_test/KB:.3f} K")
print(f"late damping at test temperature, formula: "
      f"{damping_warm_theory:.4f} 1/ps")
print(f"late damping at test temperature, measured: {damping_warm:.4f} 1/ps")
print(f"thermal-factor check (ideal 1): {thermal_ratio:.3f}")
print(f"steady current I_L: {landauer*NA_PER_MEV:.3f} nA")
print(f"largest I_L: {rate[0, top]*NA_PER_MEV:.2f} nA "
      f"at {times[top]:.1f} ps")
print(f"occupation before, long after: {occ[0]:.4f}, {occ_all[-1]:.4f}")
for i in (5, 10, 20, 40, 80, 160, 320):
    print(f"t = {times[i]:.1f} ps: I_L, I_R = {rate[0, i]*NA_PER_MEV:.3f}, "
          f"{rate[1, i]*NA_PER_MEV:.3f} nA")
print(f"coefficient of exp(-G t/hbar) in I_L, I_R: "
      f"{smooth_coeff[0]*NA_PER_MEV:.3f}, "
      f"{smooth_coeff[1]*NA_PER_MEV:.3f} nA")
for a, name in enumerate("LR"):
    sizes = [abs(ringing_factor(a, b, 10.0)) * np.exp(-g*10/HBAR)
             * NA_PER_MEV for b in range(2)]
    print(f"ringing amplitude in I_{name} at 10 ps from edges L, R: "
          f"{sizes[0]:.4f}, {sizes[1]:.4f} nA")
print(f"worst splitting error: {worst_split*NA_PER_MEV:.1e} nA")
for d, err in zip(band_depths, band_error):
    print(f"finite band, depth {d:.0f} meV: largest sampled change of I_L "
          f"{err*NA_PER_MEV:.3f} nA")
print(f"rough device temperature: {temperature:.2f} K")
print(f"its extra damping relative to G/2hbar: {extra/g:.3f}")
print(f"its thermal ringing factor at 10 ps: {arg10/np.sinh(arg10):.3f}")
print(f"rough charging energy: {charging:.1f} meV")
print(f"charging energy times occupation change: "
      f"{charging*(occ_all[-1]-occ[0]):.3f} meV")
print(f"rough orbital spacing: {orbital_gap:.1f} meV; bias / spacing: "
      f"{(lead_shift[0]-lead_shift[1])/orbital_gap:.1f}")
for rise, values in ramps.items():
    print(f"ramp of {rise:.0f} ps: late-time ringing relative to mid-ramp step, edges L, R: "
          f"{values[0]:.3f}, {values[1]:.3f}")
print("OK")
```

Output:

```
widths G_L, G_R: 0.10, 0.10 meV
level before, after step: 0.50, 2.00 meV
lead shifts L, R: 3.00, 0.00 meV
level shift: 1.50 meV
signed edge energies L, R: 1.00, -2.00 meV
ringing period, edge L: 4.136 ps
ringing frequency, edge L: 0.2418 THz
spectral peaks in I_L near edges L, R: 1.000, 2.002 meV
ringing period, edge R: 2.068 ps
ringing frequency, edge R: 0.4836 THz
spectral peaks in I_R near edges L, R: 1.000, 2.002 meV
envelope time 2 hbar/G: 6.582 ps
damping G/2hbar, formula: 0.1519 1/ps
damping measured at T=0 after removing 1/t: 0.1519 1/ps
test temperature: 0.232 K
late damping at test temperature, formula: 0.2474 1/ps
late damping at test temperature, measured: 0.2494 1/ps
thermal-factor check (ideal 1): 0.987
steady current I_L: 11.591 nA
largest I_L: 23.25 nA at 1.4 ps
occupation before, long after: 0.0628, 0.4921
t = 0.5 ps: I_L, I_R = 15.964, -6.287 nA
t = 1.0 ps: I_L, I_R = 21.989, -0.698 nA
t = 2.0 ps: I_L, I_R = 21.560, -6.918 nA
t = 4.0 ps: I_L, I_R = 13.044, -8.880 nA
t = 8.0 ps: I_L, I_R = 12.031, -10.731 nA
t = 16.0 ps: I_L, I_R = 11.608, -11.496 nA
t = 32.0 ps: I_L, I_R = 11.591, -11.589 nA
coefficient of exp(-G t/hbar) in I_L, I_R: 10.994, 10.994 nA
ringing amplitude in I_L at 10 ps from edges L, R: 0.3120, 0.0078 nA
ringing amplitude in I_R at 10 ps from edges L, R: 0.0311, 0.1563 nA
worst splitting error: 3.3e-04 nA
finite band, depth 10 meV: largest sampled change of I_L 0.182 nA
finite band, depth 20 meV: largest sampled change of I_L 0.084 nA
rough device temperature: 0.05 K
its extra damping relative to G/2hbar: 0.135
its thermal ringing factor at 10 ps: 0.993
rough charging energy: 1.0 meV
charging energy times occupation change: 0.429 meV
rough orbital spacing: 1.0 meV; bias / spacing: 3.0
ramp of 1 ps: late-time ringing relative to mid-ramp step, edges L, R: 1.047, 0.907
ramp of 10 ps: late-time ringing relative to mid-ramp step, edges L, R: 2.090, 0.166
OK
```
